**Growth-rate peak of hemispherical islands in atomic layer deposition**

For equal hemispheres of radius $r$ on a square lattice of pitch $L$, the mean-thickness growth rate divided by the planar rate peaks at $\pi/2$ when neighbours touch, at $r=L/2$. The program asserts the rate formulas for separate islands, overlapping islands and the closed film against finite differences of the mean height of the union of hemispheres. It also compares them with exposed areas found by placing points on a hemisphere and discarding those inside neighbouring balls. Further assertions cover the thickness at contact, the thick-film lag, the triangular and honeycomb lattices, and randomly placed nuclei. The height scan gives a peak of 1.5699 at $r=0.51L$, which agrees with $\pi/2$ at $0.50L$ within the 0.02-wide difference window. For a planar growth of 0.12 nm per cycle and a pitch of 10 nm, contact comes after 41.7 cycles with a growth of 0.1885 nm per cycle. The output also sizes neglected effects one at a time; random sites, for example, lower the relative peak to 1.285 and move it to 70.6 cycles.

## Numerical check

```python
"""Growth rate of hemispherical islands in atomic layer deposition.

Result under test: for equal hemispheres on a square lattice, growing along
their normals, the mean-thickness rate divided by the planar rate peaks at
pi/2 when neighbours first touch (radius = half the pitch).
Symbols: r = island radius, in units of the nearest-neighbour distance
(pitch) unless a name ends in _nm; rate = d(mean thickness)/dr, which equals
the growth per cycle divided by the planar growth per cycle.
"""
import numpy as np
from scipy.constants import N_A
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import cKDTree
from scipy.special import dawsn

pi = np.pi
CLOSURE = 1 / np.sqrt(2)


def rate_formula(r):
    """Derived rate for the square lattice in its three stages."""
    if r <= 0.5:
        return 2 * pi * r**2
    if r <= CLOSURE:
        return 2 * pi * r * (1 - r)
    s = np.sqrt(r**2 - 0.25)
    bracket = r * np.arcsin(r / (np.sqrt(2) * s)) - 0.5 * np.arcsin(0.5 / s)
    return 2 * pi * r**2 - 8 * r * bracket


def nearest_squared(a1, a2, basis, n=900):
    """Squared distance to the nearest island centre over one unit cell."""
    f = (np.arange(n) + 0.5) / n
    u, v = np.meshgrid(f, f)
    x, y = u * a1[0] + v * a2[0], u * a1[1] + v * a2[1]
    best = np.full_like(x, np.inf)
    for i in range(-2, 3):
        for j in range(-2, 3):
            for bx, by in basis:
                cx = i * a1[0] + j * a2[0] + bx
                cy = i * a1[1] + j * a2[1] + by
                np.minimum(best, (x - cx)**2 + (y - cy)**2, out=best)
    return best


def mean_height(d2, r):
    return np.sqrt(np.clip(r**2 - d2, 0, None)).mean()


def numeric_rate(d2, r, step=0.01):
    return (mean_height(d2, r + step) - mean_height(d2, r - step)) / (2 * step)


# Square lattice: rate from the height of the union of hemispheres
square = nearest_squared((1, 0), (0, 1), [(0, 0)])
for r in (0.2, 0.35, 0.47, 0.53, 0.6, 0.68, 0.8, 1.0, 1.5, 3.0):
    assert abs(numeric_rate(square, r) - rate_formula(r)) < 4e-3, r
radii = np.arange(0.30, 1.101, 0.01)
scan_square = np.array([numeric_rate(square, r) for r in radii])
peak_numeric = radii[scan_square.argmax()]
# the difference window is 0.02 wide, which limits the location of the kink
assert abs(peak_numeric - 0.5) < 0.025
assert abs(scan_square.max() - pi / 2) < 5e-3


def exposed_area(r, m=800):
    """Area of one hemisphere lying outside all neighbouring balls."""
    z = (np.arange(m) + 0.5) / m
    phi = 2 * pi * (np.arange(m) + 0.5) / m
    zz, pp = np.meshgrid(z, phi)
    x = r * np.sqrt(1 - zz**2) * np.cos(pp)
    y = r * np.sqrt(1 - zz**2) * np.sin(pp)
    free = np.ones_like(x, dtype=bool)
    for i in range(-2, 3):
        for j in range(-2, 3):
            if (i, j) != (0, 0):
                free &= (x - i)**2 + (y - j)**2 + (r * zz)**2 >= r**2
    return 2 * pi * r**2 * free.mean()


for r in (0.45, 0.6, 0.7, 0.9):
    assert abs(exposed_area(r) - rate_formula(r)) < 6e-3, r

# Thickness at contact, closure value, and approach to the planar film
assert abs(mean_height(square, 0.5) - pi / 12) < 1e-4
assert abs(rate_formula(CLOSURE + 1e-9) - pi * (np.sqrt(2) - 1)) < 1e-3
assert abs((5 - mean_height(square, 5.0)) - 1 / 60) < 1e-4
tangent_zero = 0.5 - mean_height(square, 0.5) / (pi / 2)
assert abs(tangent_zero - 1 / 3) < 1e-4

# Other lattices: contact is the peak for six neighbours, not for three
triangular = nearest_squared((1, 0), (0.5, np.sqrt(3) / 2), [(0, 0)])
honeycomb = nearest_squared((np.sqrt(3), 0), (np.sqrt(3) / 2, 1.5),
                            [(0, 0), (np.sqrt(3) / 2, 0.5)])


def rate_neighbours(r, z, area_per_island):
    lost = z * pi * r * (r - 0.5) if r > 0.5 else 0.0
    return (2 * pi * r**2 - lost) / area_per_island


area_tri, area_honey = np.sqrt(3) / 2, 3 * np.sqrt(3) / 4
for r in (0.45, 0.53, 0.56):
    assert abs(numeric_rate(triangular, r)
               - rate_neighbours(r, 6, area_tri)) < 5e-3
for r in (0.45, 0.6, 0.75, 0.84):
    assert abs(numeric_rate(honeycomb, r)
               - rate_neighbours(r, 3, area_honey)) < 5e-3
scan_tri = np.array([numeric_rate(triangular, r) for r in radii])
scan_honey = np.array([numeric_rate(honeycomb, r) for r in radii])
assert abs(radii[scan_tri.argmax()] - 0.5) < 0.025
assert abs(radii[scan_honey.argmax()] - 0.75) < 0.035  # flat maximum

# Random simultaneous nuclei: direct sampling against the Dawson formula
rng = np.random.default_rng(7)
count = 200000
tree = cKDTree(rng.random((count, 2)), boxsize=1.0)
distance = tree.query(rng.random((600000, 2)))[0]
random_d2 = pi * count * distance**2
for u in (0.8, 1.5, 2.5):
    # tolerance set by the sampling error
    assert abs(numeric_rate(random_d2, u, 0.05) - 2 * u * dawsn(u)) < 0.015
fit = minimize_scalar(lambda u: -2 * u * dawsn(u), bounds=(1, 2),
                      method="bounded")
random_peak, random_radius = -fit.fun, fit.x / np.sqrt(pi)

# Worked example: inputs are rough typical values
G_nm, L_nm, density = 0.12, 10.0, 5.0      # nm/cycle, nm, g/cm3
ligand_nm, seed_nm, spread_cycles = 0.3, 0.3, 20
molar_mass = 2 * 88.906 + 3 * 15.999       # g/mol, Y2O3
g = G_nm / L_nm                            # radius gain per cycle / pitch
contact_cycle = 0.5 / g
mass_planar = G_nm * 1e-7 * density * 1e9  # ng/cm2 per cycle
island_nm3 = 2 * pi / 3 * (L_nm / 2)**3
units_in_island = island_nm3 * 1e-21 * density * N_A / molar_mass
cross_one = brentq(lambda r: rate_formula(r) - 1, 0.1, 0.5)
within_five = brentq(lambda r: rate_formula(r) - 1.05, 0.75, 5)
late_r = 200 * g
late_lag_nm = L_nm * (late_r - mean_height(square, late_r))

# Births spread evenly over a number of cycles, at random lattice sites
side, pixels = 8, 384
axis = (np.arange(pixels) + 0.5) * side / pixels
site_d2 = []
for i in range(side):
    for j in range(side):
        dx = (axis - i + side / 2) % side - side / 2
        dy = (axis - j + side / 2) % side - side / 2
        site_d2.append(dx[:, None]**2 + dy[None, :]**2)


def spread_height(t, births):
    top = np.zeros((pixels, pixels))
    for d2, birth in zip(site_d2, births):
        np.maximum(top, max(t - birth, 0.0)**2 - d2, out=top)
    return np.sqrt(top).mean()


def spread_rate(t, births, step=0.02):
    return (spread_height(t + step, births)
            - spread_height(t - step, births)) / (2 * step)


births = rng.permutation((np.arange(side**2) + 0.5) / side**2)
births = births * spread_cycles * g
assert abs(spread_rate(0.9, 0 * births) - rate_formula(0.9)) < 0.01
isolated = 2 * pi * np.mean((0.45 - births)**2)
assert abs(spread_rate(0.45, births) - isolated) < 0.01
times = np.arange(0.46, 0.861, 0.02)
spread_scan = np.array([spread_rate(t, births) for t in times])

# Extra adsorption on convex islands: factor (1 + ligand height / r)^2
lig = ligand_nm / L_nm
curved_scan = scan_square * (1 + lig / radii)**2
assert abs(radii[curved_scan.argmax()] - 0.5) < 0.025
curved_peak = rate_formula(0.5) * (1 + lig / 0.5)**2
curved_cycle = quad(lambda r: (r / (r + lig))**2, 0, 0.5)[0] / g

# Whole cycles: thickness gained in each cycle, by integrating the rate
gains = [quad(rate_formula, n * g, (n + 1) * g, points=[0.5]
              if n * g < 0.5 < (n + 1) * g else None)[0] / g
         for n in range(58)]
best_cycle = int(np.argmax(gains)) + 1

# Aligned half-cubes (half-width r, height r) just before contact
cube_rate = 4 * 0.5**2 + 4 * (2 * 0.5) * 0.5
eps = 1e-6
cube_check = (4 * 0.5**3 - 4 * (0.5 - eps)**3) / eps
assert abs(cube_rate - cube_check) < 1e-4


def show(label, value, digits, unit=""):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("INPUTS (rough typical values)")
show("planar growth per cycle", G_nm, 2, "nm/cycle")
show("island pitch", L_nm, 1, "nm")
show("island density / 1e12", 1e14 / L_nm**2 / 1e12, 2, "cm^-2")
show("film density", density, 1, "g/cm3")
show("molar mass of Y2O3", molar_mass, 2, "g/mol")
print("SQUARE LATTICE")
show("peak rate / planar rate, formula", rate_formula(0.5), 4)
show("peak rate / planar rate, height scan", scan_square.max(), 4)
show("peak radius / pitch, height scan", peak_numeric, 2)
show("rate / planar at r = 0.47 pitch, heights", numeric_rate(square, .47), 4)
show("rate / planar at r = 0.53 pitch, heights", numeric_rate(square, .53), 4)
show("rate / planar at closure", rate_formula(CLOSURE), 4)
show("rate / planar at r = pitch", rate_formula(1.0), 4)
print("EXAMPLE")
show("radius at contact", L_nm / 2, 2, "nm")
show("contact after", contact_cycle, 1, "cycles")
show("covered fraction at contact", (square < 0.25).mean(), 3)
show("peak growth per cycle", G_nm * rate_formula(0.5), 4, "nm/cycle")
show("planar mass gain", mass_planar, 1, "ng/cm2 per cycle")
show("peak mass gain", mass_planar * rate_formula(0.5), 1, "ng/cm2 per cycle")
show("mean thickness at contact", L_nm * mean_height(square, .5), 3, "nm")
show("planar thickness at that cycle", G_nm * contact_cycle, 3, "nm")
show("formula units per island at contact", units_in_island, 0)
show("rate first equals planar after", cross_one / g, 1, "cycles")
show("film closes after", CLOSURE / g, 1, "cycles")
show("rate within 5 % of planar after", within_five / g, 1, "cycles")
show("apparent delay from tangent at peak", tangent_zero / g, 1, "cycles")
show("thickness lag after 200 cycles", late_lag_nm, 3, "nm")
show("leading estimate of that lag", L_nm / (12 * late_r), 3, "nm")
print("OTHER LATTICES (same nearest-neighbour distance)")
show("triangular: peak / planar", rate_neighbours(0.5, 6, area_tri), 3)
show("honeycomb: rate / planar at contact",
     rate_neighbours(0.5, 3, area_honey), 3)
show("honeycomb: peak / planar", rate_neighbours(0.75, 3, area_honey), 3)
show("honeycomb: peak radius / distance, scan", radii[scan_honey.argmax()], 2)
print("NEGLECTED EFFECTS, ONE AT A TIME")
show("random sites: peak / planar", random_peak, 3)
show("random sites: peak after", random_radius / g, 1, "cycles")
show("births spread over", spread_cycles, 0, "cycles")
show("spread births: peak / planar", spread_scan.max(), 2)
show("spread births: peak after", times[spread_scan.argmax()] / g, 0, "cycles")
show("ligand height", ligand_nm, 1, "nm")
show("convex adsorption: peak / planar", curved_peak, 3)
show("convex adsorption: contact after", curved_cycle, 1, "cycles")
show("seed radius", seed_nm, 1, "nm")
show("seed radius: contact earlier by", seed_nm / G_nm, 1, "cycles")
show("whole cycles: largest gain / planar", max(gains), 4)
show("whole cycles: reached in cycle number", best_cycle, 0)
show("aligned half-cubes at contact: rate / planar", cube_rate, 2)
print("OK")
```

Printed output:

```
INPUTS (rough typical values)
planar growth per cycle: 0.12 nm/cycle
island pitch: 10.0 nm
island density / 1e12: 1.00 cm^-2
film density: 5.0 g/cm3
molar mass of Y2O3: 225.81 g/mol
SQUARE LATTICE
peak rate / planar rate, formula: 1.5708
peak rate / planar rate, height scan: 1.5699
peak radius / pitch, height scan: 0.51
rate / planar at r = 0.47 pitch, heights: 1.3882
rate / planar at r = 0.53 pitch, heights: 1.5650
rate / planar at closure: 1.3013
rate / planar at r = pitch: 1.1026
EXAMPLE
radius at contact: 5.00 nm
contact after: 41.7 cycles
covered fraction at contact: 0.785
peak growth per cycle: 0.1885 nm/cycle
planar mass gain: 60.0 ng/cm2 per cycle
peak mass gain: 94.2 ng/cm2 per cycle
mean thickness at contact: 2.618 nm
planar thickness at that cycle: 5.000 nm
formula units per island at contact: 3491
rate first equals planar after: 33.2 cycles
film closes after: 58.9 cycles
rate within 5 % of planar after: 113.3 cycles
apparent delay from tangent at peak: 27.8 cycles
thickness lag after 200 cycles: 0.351 nm
leading estimate of that lag: 0.347 nm
OTHER LATTICES (same nearest-neighbour distance)
triangular: peak / planar: 1.814
honeycomb: rate / planar at contact: 1.209
honeycomb: peak / planar: 1.360
honeycomb: peak radius / distance, scan: 0.75
NEGLECTED EFFECTS, ONE AT A TIME
random sites: peak / planar: 1.285
random sites: peak after: 70.6 cycles
births spread over: 20 cycles
spread births: peak / planar: 1.53
spread births: peak after: 57 cycles
ligand height: 0.3 nm
convex adsorption: peak / planar: 1.765
convex adsorption: contact after: 29.7 cycles
seed radius: 0.3 nm
seed radius: contact earlier by: 2.5 cycles
whole cycles: largest gain / planar: 1.5701
whole cycles: reached in cycle number: 43
aligned half-cubes at contact: rate / planar: 3.00
OK
```
